# Penetration terms and the spurious binding of CNDO/1

## Model and conventions

Two identical atoms A and B lie a distance $R$ apart. Each consists of a fixed point core of charge $Z_A=Z_B=1$ and one valence electron, and the two electrons have parallel spins. The basis is one normalised s orbital per atom, $a$ on A and $b$ on B. Both have the Slater form $r^{n-1}e^{-\zeta r}$, with principal quantum number $n$ and an exponent $\zeta>0$ that does not change with $R$.

Formulas are in Hartree atomic units, with lengths in Bohr radii $a_0$ and energies in hartree. The distances of a point from the two cores are $r_A$ and $r_B$. The interaction energy $E_{AB}$ is measured from the separated atoms, so a negative value means binding.

Complete neglect of differential overlap (CNDO) is defined here by three rules.

1. The orbitals $a$ and $b$ are treated as orthonormal, and each two-electron integral containing the product $a(\mathbf r)b(\mathbf r)$ is dropped. What remains is the one-centre repulsion $\gamma_{AA}$ and the two-centre repulsion

$$\gamma\equiv\gamma_{AB}=\iint\frac{a^2(\mathbf r_1)\,b^2(\mathbf r_2)}{r_{12}}\,d^3r_1\,d^3r_2 .$$

2. The one-electron Hamiltonian has the diagonal elements $U-V_{AB}$ and the off-diagonal element $\beta$. Here $U$ is an atomic constant, $\beta$ is the resonance (hopping) integral, and $-V_{AB}$ is the energy of an electron on A in the field of core B.

3. CNDO/2 sets $V_{AB}=Z_B\gamma$. CNDO/1 sets $V_{AB}=Z_BV$, where

$$V=\int\frac{a^2(\mathbf r)}{r_B}\,d^3r .$$

## Problem 1. The energy of the triplet

*Find $E_{AB}$ in both versions and isolate the term by which they differ.*

**Solution.** By symmetry the molecular orbitals are $\psi_\pm=(a\pm b)/\sqrt2$, with one-electron energies $U-V_{AB}\pm\beta$. The Pauli principle puts one of the parallel-spin electrons in each. Their one-electron energies add to $2U-2V_{AB}$, and $\beta$ cancels. The bond order, which is the sum over occupied orbitals of the product of the coefficients of $a$ and $b$, is $\tfrac12-\tfrac12=0$.

Two electrons of parallel spin repel with the energy $J-K$, the Coulomb integral minus the exchange integral. Under rule 1 both densities $\psi_\pm^2$ become $(a^2+b^2)/2$, while $\psi_+\psi_-=(a^2-b^2)/2$. Hence

$$J=\tfrac12(\gamma_{AA}+\gamma),\qquad K=\tfrac12(\gamma_{AA}-\gamma),\qquad J-K=\gamma .$$

Add the core repulsion $1/R$ and subtract the energy $2U$ of the separated atoms:

$$E_{AB}=\frac1R-2V_{AB}+\gamma .$$

Write $E_1$ for the CNDO/1 value and $E_2$ for the CNDO/2 value. Rule 3 gives

$$E_1=\frac1R-2V+\gamma,\qquad E_2=\frac1R-\gamma,\qquad E_1=E_2-2w, \tag{1}$$

where $w=V-\gamma$. We call $w$ the **penetration integral** and $-2w$ the **penetration term**. The integral is the amount by which an electron's attraction to the other core exceeds its repulsion from the other electron. It enters once for each atom.

## Problem 2. The potential of one neutral atom

*Evaluate $u(R)=1/R-V(R)$, the electrostatic potential of a core together with its electron cloud.*

**Solution.** Introduce $N=2n$, $x=2\zeta R$ and $t=2\zeta r$. The probability of finding the electron between $t$ and $t+dt$ is $p(t)\,dt$, with

$$p(t)=\frac{t^Ne^{-t}}{N!}.$$

By Newton's shell theorem, a spherical shell of radius $r$ contributes to $V$ with the weight $1/R$ if $r<R$ and $1/r$ if $r>R$. The inner shells therefore cancel their share of the core potential, and the outer shells leave

$$R\,u=\int_x^\infty p(t)\left(1-\frac xt\right)dt>0 .$$

Repeated integration by parts gives, for a whole number $l\ge0$,

$$\int_x^\infty\frac{t^le^{-t}}{l!}\,dt=e^{-x}\sum_{k=0}^{l}\frac{x^k}{k!}. \tag{2}$$

Use this with $l=N$ and $l=N-1$ and collect powers of $x$. The terms in $x^N$ cancel, leaving

$$u=\frac{e^{-x}}{R}\sum_{k=0}^{N-1}c_k\frac{x^k}{k!},\qquad c_k=1-\frac kN . \tag{3}$$

The neutral atom has a positive potential at each finite distance, because part of its electron cloud lies farther out and does not screen the core there.

## Problem 3. The signs of the two energies

*Without evaluating $\gamma$, show that $E_2$ is positive at every $R$ and that $E_1$ has a negative minimum.*

**Solution.** Since the atoms are identical, $V(R)=\int b^2\,r_A^{-1}\,d^3r$. Integrating over the first electron in $\gamma$ gives $\gamma=\int b^2\,V(r_A)\,d^3r$. The difference is

$$w(R)=\int b^2(\mathbf r)\,u(r_A)\,d^3r>0 . \tag{4}$$

Thus $w$ is the potential of atom A averaged over the cloud of atom B. Substituting $V=1/R-u$ and $\gamma=V-w$ in (1) gives

$$E_1=u-w,\qquad E_2=u+w . \tag{5}$$

Both $u$ and $w$ are positive, so $E_2>0$ at every $R$.

For $E_1$, integrate (4) over all positions $\mathbf R$ of atom B. The cloud $b^2$ is normalised, so $w$ has the same volume integral as $u$, which is finite by (3). Consequently

$$\int_0^\infty E_1(R)\,4\pi R^2\,dR=0 .$$

As $R\to0$, $u$ diverges like $1/R$ while $w$ stays finite, so $E_1$ is positive at short range. To make the integral vanish it must be negative elsewhere. Since it is continuous and tends to zero at infinity, it has a negative minimum for each $n$ and $\zeta$.

## Problem 4. The penetration integral in closed form

*Evaluate (4) for general $n$ and find the sign of $E_1$ at long range.*

**Solution.** Take a shell of radius $r$ around B. By the law of cosines, the average of $u(r_A)$ over this shell is

$$\frac1{2rR}\int_{|R-r|}^{R+r}s\,u(s)\,ds .$$

Put $m=N-1$. Equations (2) and (3) show that $2\zeta\int_R^\infty s\,u(s)\,ds$ equals

$$G(x)=e^{-x}\sum_{j=0}^{m}g_j\frac{x^j}{j!},\qquad g_j=\sum_{k=j}^{m}c_k=\frac{(N-j)(N-j+1)}{2N}.$$

Weighting the shells with $p(t)$ then gives

$$R\,w=\frac1{2N}\int_0^\infty\frac{t^me^{-t}}{m!}\,\bigl[G(|x-t|)-G(x+t)\bigr]\,dt .$$

For each term $j$ of $G$ the integral has three pieces, all with the common factor $g_je^{-x}$.

- The part of $G(|x-t|)$ with $t<x$ is an Euler beta integral and gives $x^{N+j}/(N+j)!$.
- In the part with $t>x$, substitute $t=x+y$, expand $(x+y)^m$ and use $\int_0^\infty y^le^{-2y}dy=l!/2^{l+1}$. The coefficient of $x^k/k!$ is $2^{k-N-j}\binom{m+j-k}{j}$.
- In the subtracted part $G(x+t)$, expand $(x+t)^j$ in the same way. The coefficient of $x^k/k!$ is $2^{k-N-j}\binom{m+j-k}{m}$.

A binomial coefficient is zero when its lower entry exceeds its upper one. Adding the pieces yields

$$w=\frac{e^{-x}}{R}\sum_{k=0}^{2N-1}d_k\frac{x^k}{k!}, \tag{6}$$

where, for $k$ and $j$ from $0$ to $m$,

$$d_k=\frac1{2N}\sum_{j=0}^{m}g_j\,2^{k-N-j}\left[\binom{m+j-k}{j}-\binom{m+j-k}{m}\right],\qquad d_{N+j}=\frac{g_j}{2N}. \tag{7}$$

The polynomial in $u$ has degree $N-1$. That in $w$ has degree $2N-1$, and its last coefficient $d_{2N-1}=1/(2N^2)$ is positive. At large $R$, therefore, $w$ exceeds $u$ and $E_1$ approaches zero from below.

## Problem 5. Two 1s atoms

*Write out both energies for $n=1$ and locate the CNDO/1 well for hydrogen, $\zeta=1$.*

**Solution.** With $N=2$ the coefficients are $c_0=1$, $c_1=\tfrac12$, $g_0=\tfrac32$ and $g_1=\tfrac12$. Equation (7) gives $d_0=0$, $d_1=\tfrac3{16}$, $d_2=\tfrac38$ and $d_3=\tfrac18$. Restoring $x=2\zeta R$,

$$u=e^{-2\zeta R}\left[\frac1R+\zeta\right],\qquad w=e^{-2\zeta R}\left[\frac{3\zeta}8+\frac{3\zeta^2R}4+\frac{\zeta^3R^2}6\right].$$

Their difference and their sum are

$$\boxed{E_1=\frac1R-2V+\gamma=e^{-2\zeta R}\left[\frac1R+\frac{5\zeta}8-\frac{3\zeta^2R}4-\frac{\zeta^3R^2}6\right]}$$

$$\boxed{E_2=\frac1R-\gamma=e^{-2\zeta R}\left[\frac1R+\frac{11\zeta}8+\frac{3\zeta^2R}4+\frac{\zeta^3R^2}6\right]>0}$$

The bracket in $E_1$ falls monotonically from $+\infty$ to $-\infty$. It crosses zero once, at $\zeta R$ = 1.38, and is negative beyond. Numerical minimisation of $E_1$ gives $\zeta R$ = 1.87. For $\zeta=1$ this is a well 0.534 eV deep at 0.991 Å, although the bond order is zero. At the same distance $E_2$ = 2.51 eV.

## Problem 6. Why the well is spurious

*For hydrogen, evaluate the energy of the same triplet state at the CNDO/1 minimum with the overlap retained.*

**Solution.** The determinant of $\psi_+$ and $\psi_-$ has a spatial part proportional to $a(1)b(2)-b(1)a(2)$, the Heitler–London triplet. For $\zeta=1$ each orbital is the ground state of its own atom. Measured from the separated atoms, the Hamiltonian therefore acts on $a(1)b(2)$ as

$$H'=\frac1R-\frac1{r_{1B}}-\frac1{r_{2A}}+\frac1{r_{12}} .$$

Its direct matrix element, taken with $a(1)b(2)$, is $1/R-2V+\gamma=E_1$. Its exchange element, taken with $b(1)a(2)$, will be called $E_x$. With the overlap $S=\int ab\,d^3r$ in the normalisation,

$$E_{\rm HL}=\frac{E_1-E_x}{1-S^2},\qquad E_x=\frac{S^2}R-2SL+X .$$

Here $L=\int ab\,r_B^{-1}\,d^3r$, and $X$ is the Coulomb integral of the product $ab$ with itself. The standard 1s integrals for $\zeta=1$ are

$$S=e^{-R}\left(1+R+\frac{R^2}3\right),\qquad L=e^{-R}(1+R),$$

together with Sugiura's formula

$$X=\frac{e^{-2R}}5\left(\frac{25}8-\frac{23R}4-3R^2-\frac{R^3}3\right)+\frac6{5R}\left[S^2(C+\ln R)+\bar S^2\,\mathrm{Ei}(-4R)-2S\bar S\,\mathrm{Ei}(-2R)\right].$$

In it $\bar S=e^{R}(1-R+R^2/3)$, $C$ is Euler's constant, and $\mathrm{Ei}(-y)=-\int_y^\infty t^{-1}e^{-t}dt$.

At 0.991 Å these formulas give $S$ = 0.621 and $E_x$ = −3.62 eV, so that $E_{\rm HL}$ = 5.03 eV. The state lies above the separated atoms at the very distance where CNDO/1 puts its minimum. CNDO/1 keeps the attractive direct term $E_1$ and loses the larger repulsive term $-E_x$, which is built from the product $ab$. In this sense its binding is spurious. CNDO/2 recovers the positive sign by removing the penetration term as well.

## Problem 7. Triplet Na₂ with 3s Slater orbitals

*Model each sodium atom as a point core of unit charge, standing for the nucleus and the closed shells, plus one electron in a 3s Slater orbital. Take an assumed exponent $\zeta$ = 0.73 $a_0^{-1}$. Find the shape of both curves and the position and depth of the CNDO/1 well.*

**Solution.** Now $n=3$ and $N=6$. Equations (3), (5) and (6) give

$$E_1=\frac{e^{-x}}R\sum_{k=0}^{11}(c_k-d_k)\frac{x^k}{k!},\qquad E_2=\frac{e^{-x}}R\sum_{k=0}^{11}(c_k+d_k)\frac{x^k}{k!},$$

with $c_k=0$ for $k\ge6$. The numbers $g_0,\dots,g_5$ are $\tfrac72,\tfrac52,\tfrac53,1,\tfrac12,\tfrac16$, and (7) leads to the following coefficients.

| $k$ | $c_k-d_k$ | $c_k+d_k$ |
|---|---|---|
| 0 | 1 | 1 |
| 1 | 0.7957 | 0.8709 |
| 2 | 0.5915 | 0.7419 |
| 3 | 0.3838 | 0.6162 |
| 4 | 0.1693 | 0.4974 |
| 5 | -0.0551 | 0.3885 |
| 6 | -0.2917 | 0.2917 |

For $k=7$ to $11$ the entries are $-g_{k-6}/12$ in the first coefficient column and $+g_{k-6}/12$ in the second.

The sequence $c_k-d_k$ changes sign once, between $k=4$ and $k=5$. By Descartes' rule of signs, $E_1$ has a single zero at positive $x$. Numerically it lies at $x$ = 5.87, or $R$ = 2.13 Å, and $E_1$ is negative at all larger distances.

The sequence $q_k=c_k+d_k$ is positive and decreasing. With $q_{12}=0$,

$$\frac{d(RE_2)}{dx}=e^{-x}\sum_{k=0}^{11}(q_{k+1}-q_k)\frac{x^k}{k!}<0 .$$

Both $RE_2$ and $1/R$ are thus positive and decreasing, so the CNDO/2 curve falls monotonically to zero and has no well.

The next table splits $E_1$ according to (1). Its energies belong to the model with the assumed exponent.

| $R$ (Å) | $E_2$ (eV) | $-2w$ (eV) | $E_1$ (eV) |
|---|---|---|---|
| 2 | 2.670 | -2.466 | 0.204 |
| 3 | 0.848 | -1.214 | -0.367 |
| 4 | 0.250 | -0.431 | -0.181 |
| 5 | 0.065 | -0.122 | -0.056 |

Minimising $E_1$ gives $x$ = 7.87. The model's CNDO/1 well lies at **2.85 Å** and is **0.374 eV** deep. At that distance the penetration term, -1.380 eV, outweighs the repulsion $1/R-\gamma$ of 1.006 eV.

Refitting $U$, $\beta$ or $\zeta$ cannot remove this well. The first two cancelled in Problem 1. Since $1/R=2\zeta/x$, the energy $E_1$ is $\zeta$ times a function of $x$, so for any exponent the minimum lies at 3.94$/\zeta$ bohr with a depth of 0.0188 $\zeta$ hartree. Setting $V_{AB}=Z_B\gamma_{AB}$ deletes the penetration term and leaves the model triplet Na₂ repulsive at every distance.